# Two-frequency charge pumping through a leaky oxide with duty-cycle error

## Problem

A p-channel silicon transistor has a p+ gate, an n-type well doped to $5\times10^{17}$ cm$^{-3}$, an SiO$_2$ layer of 1.7 nm and a gate area of 10 µm × 1 µm. Source, drain and well are held at the same potential. The gate receives a trapezoidal pulse between $V_L=-0.80$ V, where holes from source and drain form the channel, and $V_H=1.90$ V, where well electrons accumulate at the surface. Each edge is linear and lasts 10 ns.

In every cycle, interface traps capture electrons from the well and later holes from the channel. This pumps $N$ electrons per cycle through the well contact. The same contact also supplies electrons that tunnel to the gate. This static leakage $I(V)$ is

- $I_H=I(V_H)=11.39$ nA and $I_L=I(V_L)=0$,
- $\bar I=1.166$ nA, averaged uniformly over voltage between $V_L$ and $V_H$.

The interface trap density is $D_{it}=10^{11}$ cm$^{-2}$eV$^{-1}$, the capture coefficient is $c=10^{-8}$ cm$^3$/s for both carriers, the intrinsic density is $n_i=10^{10}$ cm$^{-3}$, and $T=300$ K. The average well current is measured at $f_1=1$ MHz and $f_2=2$ MHz with the same levels and edge times. The duty cycle $D$ is the fraction of the period spent above half amplitude.

1. What does the quotient $S=(I_2-I_1)/(f_2-f_1)$ give when both duties are 0.50?
2. What error is added if the second duty is 0.51?
3. What happens if the pulse width, instead of the duty, is held at 250 ns?
4. How can the pumped charge be recovered?

The algebra uses atomic units, in which the electron charge is $e=1$: currents count electrons per unit time, and voltages are energies per electron. Electron flow from the well contact into the device is positive. For results in amperes and coulombs, $N$ is replaced by $Q=eN$.

## First estimate by scaling

A trap contributes if it keeps its electron until holes arrive, and its hole until electrons arrive. A level at energy $E$ above midgap emits electrons at the rate $cn_i e^{E/kT}$, derived below. It keeps its electron if this rate times the edge time is below about one. Here $cn_i=100$ s$^{-1}$, so with 10 ns the limit lies at $kT\ln 10^6$. The same limit applies to holes below midgap. With $kT=0.0259$ eV the useful window is about

$$
2\times0.0259\times13.8\approx0.71\ \text{eV}.
$$

Multiplied by $D_{it}$ and the area $10^{-7}$ cm$^2$, this gives about 7100 electrons, or 1.1 fC per cycle. The pumping current should therefore rise by about 1.1 nA between the two frequencies.

A duty change of 0.01 changes the leakage by about $0.01\times11.39=0.11$ nA, some 10 % of that rise.

Equal duty is not harmless either. If leakage flows essentially near the top of the pulse, the two edges remove half their total duration, $20/2=10$ ns, from the leaking time in each cycle. The lost charge is about $10\ \text{ns}\times11.39\ \text{nA}=0.11$ fC. It recurs every cycle, so it grows with frequency exactly as pumping does, and subtraction cannot remove it. The expected error is about −10 %.

## Exact solution for static leakage

**Average current.** Let $t_r,t_f$ be the edge times, $t_e=t_r+t_f$, and $t_H,t_L$ the plateau times. Displacement current drops out of the average because the stored charge returns to its starting value after one period. If the leakage follows the instantaneous gate voltage,

$$
I(f,D)=fN+f\left[t_HI_H+t_LI_L+\int_{\rm edges}I(V(t))\,dt\right].
$$

On the rising edge $dt=t_r\,dV/(V_H-V_L)$, so its integral is

$$
\frac{t_r}{V_H-V_L}\int_{V_L}^{V_H}I(V)\,dV=t_r\bar I .
$$

The falling edge crosses the same voltages and gives $t_f\bar I$. Together they give $t_e\bar I$.

Half of each edge lies above half amplitude. Hence $D/f=t_H+t_e/2$ and $(1-D)/f=t_L+t_e/2$, or

$$
t_H=\frac Df-\frac{t_e}{2},\qquad t_L=\frac{1-D}{f}-\frac{t_e}{2}.
$$

Both must be positive. Substitution gives

$$
I(f,D)=fN+DI_H+(1-D)I_L+f\,t_e\left[\bar I-\frac{I_H+I_L}{2}\right]. \tag{1}
$$

**Why $N$ is the same at both frequencies.** In equilibrium a level has $f_t/(1-f_t)=e^{(E_F-E)/kT}$, where $f_t$ is its occupation and spin degeneracy is absorbed into $E$. The electron density is $n=n_ie^{E_F/kT}$, with energies measured from midgap. Detailed balance, $cn(1-f_t)=e_nf_t$, then fixes the emission rate:

$$
e_n=cn\,e^{(E-E_F)/kT}=cn_ie^{E/kT}.
$$

On the falling edge, emission acts alone for roughly the time between flat band (1.018 V) and threshold (−0.090 V):

$$
t_{em}=10\ \text{ns}\times\frac{1.018+0.090}{2.70}=4.1\ \text{ns}.
$$

A level keeps its electron with probability $e^{-e_nt_{em}}$. Set $a=cn_it_{em}$ and $s=ae^{E/kT}$, so that $dE=kT\,ds/s$. The upper half of the gap contributes the width

$$
\int_0^\infty e^{-ae^{E/kT}}dE=kT\int_a^\infty\frac{e^{-s}}s\,ds\simeq kT\left[\ln\frac1a-\gamma\right],\qquad a\ll1,
$$

where $\gamma=0.577$ is Euler's constant. The upper limit may be infinite because levels near the band edge lose their electrons anyway. On the rising edge, hole emission gives the same width for the lower half, since the edges and capture coefficients are equal. Therefore

$$
N=A D_{it}W,\qquad W\simeq2kT\left[\ln\frac{1}{cn_it_{em}}-\gamma\right]. \tag{2}
$$

The period does not appear. This requires each plateau to reset the traps. At a surface density equal to the doping, capture takes $1/(10^{-8}\times5\times10^{17})$ s $=0.2$ ns, and it is faster at the plateau levels, where the densities are higher. The shortest plateau considered here lasts well over 200 ns.

Equation (2) treats the start and end of emission as sharp. Integrating the trap occupation through the whole cycle removes that approximation. It gives $W=0.7311$ eV, against 0.7305 eV from (2). So close an agreement is better than sharp thresholds can guarantee. The integrated value gives 7311 electrons, or $Q=1.171$ fC per cycle. In this calculation the charge at 2 MHz, with duty 0.50 or 0.51, agrees with that at 1 MHz to within one part in a million.

**Subtraction.** Write (1) for $(f_1,D_1)$ and $(f_2,D_2)$. The duty-dependent part is $I_L+D(I_H-I_L)$, so its constant $I_L$ cancels. Division by $f_2-f_1$ leaves

$$
S=N+t_e\left[\bar I-\frac{I_H+I_L}{2}\right]+\frac{D_2-D_1}{f_2-f_1}(I_H-I_L). \tag{3}
$$

**Question 1: equal duty.** The last term vanishes, but the edge term remains:

$$
20\ \text{ns}\times(1.166-5.695)\ \text{nA}=-0.091\ \text{fC}.
$$

This is −7.7 % of $Q$. The currents show the same result: $(7.8584-6.7776)$ nA divided by 1 MHz is 1.081 fC, instead of 1.171 fC. The edge term vanishes for leakage linear in voltage, because $\bar I$ is then the mean of the end values. It is negative whenever $I(V)$ is convex, because the curve then lies below its chord. Moving the frequencies further apart does not reduce it.

**Question 2: changed duty.** The added error is

$$
\frac{0.01}{1\ \text{MHz}}\times11.39\ \text{nA}=+0.114\ \text{fC},
$$

or +9.7 % of $Q$. The recovered charge becomes 1.195 fC, just 2.0 % too high. This small net error is a cancellation between the edge and duty terms. A duty change of −0.01 would make them add, to about −17 %.

To keep the duty term alone below a fraction $\varepsilon$ of the pumped charge,

$$
|D_2-D_1|<\varepsilon\,\frac{N(f_2-f_1)}{|I_H-I_L|}.
$$

For 1 % this is 0.0010. At 2 MHz, where the period is 500 ns, it corresponds to about 0.5 ns of pulse width. For a given duty mismatch, a larger frequency difference helps, as long as the plateaus still reset the traps.

**Question 3: fixed width.** If the width $w$ at half amplitude is held fixed, $D=fw$, and (1) becomes

$$
I=I_L+f\left\{N+w(I_H-I_L)+t_e\left[\bar I-\frac{I_H+I_L}{2}\right]\right\}.
$$

The duty error is $250\ \text{ns}\times11.39\ \text{nA}=2.85$ fC, or 243 % of $Q$. The recovered charge is 3.93 fC. The pair 1 and 1.5 MHz gives the same value as the pair 1 and 2 MHz, since the current is a straight line in frequency. More frequencies therefore cannot expose the fault. With $I_L=0$ the line even passes through the origin, as it would without leakage.

A smaller version of the fault arises when the generator adds a constant timing error $\delta w$ to a nominally constant duty. Then $D=D_0+f\delta w$, and the error is $\delta w(I_H-I_L)$ for any pair of frequencies. Here about 1 ns suffices for 1 %.

**Question 4: recovery.** At one frequency, $N$ and the edge term in (1) do not change with duty. Two duties $D$ and $D'$ therefore give

$$
\frac{I(f_1,D')-I(f_1,D)}{D'-D}=I_H-I_L.
$$

A sweep from 0.50 to 0.60 at 1 MHz yields 11.39 nA. A static gate-voltage sweep, in which no charge is pumped, supplies $\bar I$, $I_H$ and $I_L$ for the edge term. Solving (3) for the pumped charge,

$$
Q=1.195-0.114+0.091\simeq1.17\ \text{fC},
$$

which is 1.17 nA at 1 MHz. The actual duties must be measured on the waveform at the gate: the sweep determines the leakage difference, not an unknown timing error.

## Comparison of estimate and solution

| Quantity | Estimate | Solution |
|---|---:|---:|
| Pumped charge | 1.1 fC | 1.17 fC |
| Error from duty +0.01 | +10 % | +9.7 % |
| Edge error, equal duty | −10 % | −7.7 % |

The duty estimate has the exact form of the last term in (3); it differs only through the estimated pumped charge and rounding. The edge estimate is too large in magnitude because it ignores leakage during the edges themselves. That contribution is $t_e\bar I=0.023$ fC, about 2 % of $Q$.

The estimate also suggests a remedy: let the edges shrink in proportion to the period. Then $ft_e$ is constant, and all leakage terms in (1) cancel at equal duty. The energy window, however, is no longer fixed. By (2), shortening both edges by $f_1/f_2$ widens it by $2kT\ln(f_2/f_1)$, or 0.0358 eV for a factor of two. The integrated kinetics gives 0.0334 eV; a shift of the capture thresholds with ramp speed is a plausible cause of the difference. With $N_1,N_2$ the two charges per cycle,

$$
S=\frac{f_2N_2-f_1N_1}{f_2-f_1}=N_1+\frac{f_2}{f_2-f_1}(N_2-N_1).
$$

The prefactor is 2, so the bias is $2\times0.0334/0.7311=9.1$ % of the charge measured with 10 ns edges. An error of −7.7 % has been exchanged for one of +9.1 %. This figure assumes that the channel holes follow the gate instantly. With 5 ns edges they do not quite: for a hole mobility of 100 cm$^2$/Vs, holes amounting to a few percent of $Q$ are still in the channel near flat band, and for 60 cm$^2$/Vs some 20 %. Whatever part of them recombines with well electrons enters $S$ with the same factor 2.

## The model beside a real device

The leakage values come from an order-of-magnitude model: accumulated charge, times a rough attempt rate $\nu=10^{13}$ s$^{-1}$, times a WKB transmission. For oxide voltage $V_{ox}>0$, thickness $d$, barrier $\phi=3.1$ eV and oxide mass $m=0.42$ electron masses,

$$
I=A C_{ox}V_{ox}\nu e^{-X},\quad
X=2\int_0^d\!\sqrt{2m\left(\phi-\frac{V_{ox}x}{d}\right)}dx
=\frac{4d\sqrt{2m}}{3V_{ox}}\left[\phi^{3/2}-(\phi-V_{ox})^{3/2}\right],
$$

where $C_{ox}$ is the oxide capacitance per area. At $V_H$, $V_{ox}=0.721$ V and $X=18.67$. At $V_L$ the oxide voltage is 0.742 V in magnitude; depletion of the p+ gate, neglected here, would lower it somewhat. This is too small to lift valence electrons of the gate across the 1.12 eV silicon gap, so the model sets $I_L=0$. Defect-assisted leakage is left out.

The trap density is high for a good fresh interface, for which $10^{10}$ cm$^{-2}$eV$^{-1}$ is a rough figure; it suits a degraded one. At that lower density, with the leakage unchanged, every leakage error relative to $Q$ is ten times larger. Boltzmann statistics, used here, predicts a surface electron density nine times the conduction-band effective density, far outside its range of validity. Fermi statistics lowers the leakage by 7 %, and a quantum setback equivalent to 0.3 nm of oxide, taken separately, lowers it by roughly 30 %. Both figures count only the loss of oxide voltage. Confinement also lifts the lowest subband about 0.17 eV above the band edge; with the barrier reduced by that amount the leakage comes out some 15 % or more above the classical value, so this model does not fix even the sign of the net quantum correction. Such changes alter the example but not (3), which holds for any static leakage law. The oxide field, 4.2 MV/cm at $V_H$ and 4.4 MV/cm in magnitude at $V_L$, is below a rough breakdown strength of 10 MV/cm.

Real devices more seriously break the assumptions of equal levels and frequency-independent $N$. A high level just 1 mV greater at 2 MHz adds 1.4 %. In a thicker oxide, where traps exchange charge only with the channel, those inside the oxide respond more fully at the lower frequency. For a rough density of $10^{18}$ cm$^{-3}$eV$^{-1}$ and the same energy window as at the interface, $S$ would then lie below the total charge pumped per cycle at 2 MHz by 6 % of the interface charge. Traps this slow also emit slowly, however. If the oxide field did not shift their levels, their window would span nearly the whole gap, 1.12 eV instead of 0.73 eV, and the figure would rise to about 9 %. Both figures use the electron barrier for both carriers; the higher hole barrier, about 4.7 eV, turns the 9 % into about 7 %. At the fields of this example the shift is about 0.4 eV at each gate level for a trap 1 nm deep. It narrows the window strongly and lowers the figure to between about 1.5 and 3 %. Measured against the total at 1 MHz instead, the shortfall of $S$ is twice as large: the difference $N_2-N_1$ enters with the factor $f_2/(f_2-f_1)=2$, whereas the comparison with 2 MHz has the factor $f_1/(f_2-f_1)=1$. These figures do not carry over to the 1.7 nm oxide: the traps that distinguish the two frequencies would lie about 1 nm from the channel (1.1 nm with the electron barrier, 0.95 nm with the hole barrier), nearer the gate, and exchange with the gate can largely remove the difference. Shorter edges would reduce the edge term, but already at 5 ns the interval between threshold and flat band, about 2 ns, would approach the channel transit time of about 1 ns, and holes left behind would then add to the pumped charge. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
Temperature: 300 K
Oxide thickness: 1.7 nm
Gate width: 10 um
Gate length: 1 um
Well doping: 5e+17 cm^-3
Interface trap density: 1e+11 cm^-2 eV^-1
Capture coefficient: 1e-08 cm3/s
Barrier: 3.1 eV
Oxide mass: 0.42 electron masses
Attempt rate (rough): 1e+13 1/s
Gate levels: -0.80 and 1.90 V
Flat band, threshold: 1.018, -0.090 V
Frequencies: 1.0 and 2.0 MHz
Each edge time: 10 ns
Duty and its shift: 0.50, 0.01
Oxide voltage high, low: 0.721, -0.742 V
WKB exponent at high level: 18.67
Leakage at high level: 11.39 nA
Leakage at low level: 0 nA
Mean leakage over voltage: 1.166 nA
Emission time, estimate: 4.106 ns
Window kinetics, formula: 0.7311, 0.7305 eV
True pumped charge: 1.171 fC/cycle
True pumped electrons: 7311 per cycle
True pumping current at 1 MHz: 1.171 nA
Total currents, equal duty: 6.7776, 7.8584 nA
Total at 2 MHz, shifted duty: 7.972 nA
Recovered, equal duty: 1.081 fC/cycle
Edge error: -0.0906 fC, -7.74 %
Recovered, shifted duty: 1.195 fC/cycle
Duty error: 0.1139 fC, 9.73 %
Net error, shifted duty: 1.99 %
Duty match for 1 % error: 0.001028
Fixed pulse width: 250 ns
Recovered, fixed width: 3.929 fC/cycle
Same from 1 and 1.5 MHz: 3.929 fC/cycle
Fixed-width duty error: 243.2 %
Duty-sweep slope: 11.39 nA
Recovered after correction: 1.171 fC/cycle
Window gain, half edges: 0.0334, formula 0.0358 eV
Recovered, scaled edges: 1.278 fC/cycle
Scaled-edge bias: 9.14 %
Surface density / N_c: 9.048
Leakage ratio with degeneracy: 0.9262
Leakage ratio, 0.3 nm setback: 0.705
Border density (rough): 1e+18 cm^-3 eV^-1
Border-trap bias: -5.93 %
Error from +1 mV high level at f2: 1.38 %
Channel transit time: 0.967 ns
Trap-to-gate escape per edge: 0.0007783
Oxide field at high level: 4.239 MV/cm
```
